\section*{Why Oxygen in a Sulfur Vacancy Clears the Gap of MoS2}

\section{The empty site}

\noindent\textbf{Q:} My monolayer MoS$_2$ has sulfur vacancies, and I am told that an oxygen atom in each would remove their deep levels without doping the layer. The reason offered is that oxygen is isovalent with sulfur. Is that enough?

\noindent\textbf{A:} It answers half of the question. Valence fixes how many electrons there are; the bonds fix where the levels lie. We need both, so let us start with the electrons of the perfect layer.

Each Mo has six valence electrons and six S neighbours. In a bond picture two of the electrons occupy a lone-pair orbital on Mo, and the other four are shared among six bonds, $2/3$ per bond. Sulfur keeps its $3s$ pair and puts its four $3p$ electrons into three bonds, $4/3$ per bond. Each bond then holds
\begin{equation}
\frac23+\frac43=2
\end{equation}
electrons, a filled bonding orbital. These fractions are bookkeeping for a neutral layer and do not measure the charge on an atom.

Now take out a neutral sulfur atom. Three Mo orbitals that pointed at it are left dangling, with $3\times 2/3=2$ electrons between them.

\noindent\textbf{Q:} Three orbitals and two electrons. Which levels do they form?

\noindent\textbf{A:} I call the dangling orbitals hybrids, set their energy to zero, and let any two facing the same site be coupled by $-t$, with $t>0$. Their Hamiltonian is
\begin{equation}
h=-t\begin{pmatrix}0&1&1\\1&0&1\\1&1&0\end{pmatrix}.
\end{equation}
Acting on $(1,1,1)$, each row gives $-2t$. Acting on any vector whose components sum to zero, each row gives $-t$ times the sum of the other two components, which is $+t$ times the component itself. Hence
\begin{equation}
E(a_1)=-2t,\qquad E(e)=+t ,
\label{eq:vac}
\end{equation}
where $a_1$ is the symmetric combination and $e$ the degenerate pair. The two electrons fill $a_1$ and leave $e$ empty. A neutral vacancy therefore offers empty states that can trap electrons; it does not supply an electron to the conduction band.

\section{The surrounding layer}

\noindent\textbf{Q:} To call a level deep you need band edges. Where do they come from?

\noindent\textbf{A:} From the same orbitals, repeated over the layer. I use a one-electron model with these ingredients:
\begin{itemize}
\item Each Mo has six hybrids. Hybrids on the same Mo are coupled by $-m$, and those facing the same ligand by $-t$.
\item Each ligand has three $p$ orbitals of energy $\varepsilon_S$, each coupled by $-V$ to the one hybrid it faces. Its $s$ pair is inert for now.
\item The filled Mo lone pairs form a separate band.
\end{itemize}
One $p$ orbital per neighbour is reasonable because the bonds at sulfur are nearly perpendicular. With Mo--Mo distance $a$ and bond length $d$, the law of cosines gives $\cos\theta=1-a^2/(2d^2)$. For $a=0.316$ nm and $d=0.241$ nm the angle is $82^\circ$.

Let $a_i$ be the amplitude on hybrid $i$, $c_i$ that on the $p$ orbital facing it, and $A$ the matrix of couplings among hybrids. The eigenvalue equations are
\begin{align}
E a_i&=\sum_j A_{ij}a_j-Vc_i, \label{eq:hyb}\\
E c_i&=\varepsilon_S c_i-Va_i .
\end{align}
The second gives $c_i=-Va_i/(E-\varepsilon_S)$. Inserted in the first, it yields
\begin{equation}
E a_i=\sum_jA_{ij}a_j+\frac{V^2}{E-\varepsilon_S}\,a_i .
\end{equation}
An eigenvector of $A$ with eigenvalue $\alpha$ therefore solves the problem if
\begin{equation}
(E-\alpha)(E-\varepsilon_S)=V^2 .
\label{eq:pair}
\end{equation}
There is one bonding and one antibonding energy for each $\alpha$. In the form $E-\alpha=V^2/(E-\varepsilon_S)$, for $E>\varepsilon_S$, the left side rises with $E$ and the right side falls. Raising $\alpha$ lowers the left side, so the crossing moves up. The lowest antibonding level belongs to the lowest $\alpha$.

Each hybrid has two partners at its ligand and five on its Mo. Take the largest component of an eigenvector of $A$: its row gives $|\alpha|\le 2t+5m$. The uniform vector has $\alpha=-2t-5m$, so this is the minimum.

\noindent\textbf{Q:} Please put in numbers.

\noindent\textbf{A:} I take round values in the rough regime of this material: $t=0.4$, $m=0.1$, $V=3.0$ and $\varepsilon_S=-3.0$, all in eV. Then $\alpha_{\min}=-1.3$ eV, and the conduction edge $E_c$ obeys
\begin{equation}
(E_c+1.3)(E_c+3)=9
\;\Rightarrow\; E_c^2+4.3E_c-5.1=0,
\end{equation}
whose upper root is $E_c=0.968$ eV.

For the lone pairs I take energy $-1.2$ eV and coupling $-0.1$ eV between neighbours. Their band is $-1.2-0.1\,S$, where $S$ is the sum of the six neighbour phase factors. With phases $k_1,k_2$ along the two lattice vectors,
\begin{equation}
|1+e^{ik_1}+e^{ik_2}|^2=3+S\ge0 .
\end{equation}
The minimum $S=-3$ occurs when the three terms are $120^\circ$ apart, so the valence edge is $E_v=-1.2+0.3=-0.9$ eV and the gap is 1.87 eV.

Equation~\eqref{eq:vac} puts the vacancy levels at $-0.8$ and $0.4$ eV. Diagonalizing a periodic $9\times9$ supercell with one vacancy gives $-0.812$ and $0.372$ eV. The filled $a_1$ lies 0.09 eV above the valence edge; the empty $e$ pair lies 1.27 eV above it and 0.60 eV below the conduction edge. The deep levels that trap electrons are the $e$ pair. The three dangling hybrids carry 99\% of $a_1$ and 97\% of each $e$ state.

\noindent\textbf{Q:} Why are both levels slightly lower than your formula?

\noindent\textbf{A:} Each dangling hybrid couples by $-m$ to five bonded hybrids on its Mo. By the elimination above, a bonded hybrid acts at energy $E$ like an orbital at $V^2/(E-\varepsilon_S)$. At $E=0.4$ eV this is $9/3.4=2.65$ eV, above the $e$ level, so it pushes that level down. Second-order perturbation theory, without couplings among the five, gives $-5(0.1)^2/(2.65-0.4)=-0.022$ eV; the supercell shift is $-0.028$ eV. For $a_1$ the same estimate is $-0.010$ eV, against $-0.012$ eV.

\section{Oxygen takes the site}

\noindent\textbf{Q:} Now insert the oxygen atom.

\noindent\textbf{A:} It brings a $2s$ pair and four $2p$ electrons. Its three $p$ orbitals have the same symmetries as the dangling hybrids: their symmetric combination is $a_1$ and the other two form $e$. Each dangling combination thus finds a partner. Neglecting $m$, equation~\eqref{eq:pair} applies at the site with oxygen's energy $\varepsilon_O$ and coupling $V_O$:
\begin{equation}
(E-\alpha)(E-\varepsilon_O)=V_O^2,\qquad \alpha=-2t,\;t,\;t .
\label{eq:oxy}
\end{equation}
Three dangling levels and three $p$ levels become three bonding and three antibonding levels. The electrons number $2+4=6$, just enough to fill the bonding set.

\noindent\textbf{Q:} What values do you use for oxygen?

\noindent\textbf{A:} Its $p$ level is lower. Free, spherically averaged, spin-unpolarized atoms in the PBE density functional with a def2-TZVP basis have $p$ orbital energies of $-8.91$ eV for O and $-6.95$ eV for S. This basis is not converged: larger sets with diffuse functions give $-9.04$ and $-7.02$ eV. The difference is $-1.96$ eV in the first case and $-2.02$ eV in the second; I round it to $-2$ eV and set $\varepsilon_O=-5$ eV. These are orbital energies of a chosen approximation, not measured ionization energies. The choice of measure matters far more than the basis: the O--S difference is $-1.6$ eV for the PBE mean of ionization energy and electron affinity, $-3.3$ eV for measured first ionization energies, $-3.6$ eV for PBE ionization energies from total-energy differences, and $-5.35$ eV for the mean occupied $p$ level in unrestricted Hartree--Fock. The value $-2$ eV lies near the end favourable to oxygen.

The Mo--O bond is shorter, roughly 0.21 nm. I assume that the $p$--$d$ coupling scales as $d^{-7/2}$, with the same prefactor for both ligands:
\begin{equation}
V_O=3.0\left(\frac{0.241}{0.210}\right)^{3.5}=3.0\times1.619=4.86\ \text{eV}.
\end{equation}
The equal prefactor is the weak point, since the oxygen orbital is more compact. A rough direct estimate, the $\sigma$ matrix element between Mo $4d$ and ligand $p$ orbitals in superposed PBE atomic densities at these bond lengths, gives $V_O/V$ of only 1.12 to 1.19, depending on basis and orthogonalization, instead of 1.62. The value 4.86 eV, like the bond length, is therefore an assumption. We shall see how much reduction can be tolerated.

With $V_O^2=23.6$ eV$^2$, equation~\eqref{eq:oxy} becomes
\begin{align}
a_1:&\quad E^2+5.8E-19.6=0, & E&=-8.19,\ 2.39\ \text{eV},\\
e:&\quad E^2+4.6E-25.6=0, & E&=-7.86,\ 3.26\ \text{eV}.
\end{align}
In the supercell the bonding levels are $-8.20$ and $-7.86$ eV and the antibonding $e$ pair is at 3.28 eV. With this assumed coupling, no level remains between the host's band edges.

\section{What clears the gap}

\noindent\textbf{Q:} Would any isovalent atom do this?

\noindent\textbf{A:} Not in this model. Suppose oxygen had its own $p$ energy but only sulfur's coupling, $V_O=3$ eV. An empty $a_1$ level then stays 0.25 eV below the conduction edge in the supercell. The layer is still undoped, but it has a trap. A lower $p$ orbital repels the hybrids less, so its antibonding partner sinks unless the coupling grows.

\noindent\textbf{Q:} How strong must the coupling be?

\noindent\textbf{A:} Eliminate all $p$ orbitals as before, now with oxygen at one site, and define
\begin{equation}
K_{ij}(E)=A_{ij}+\left(\frac{V_i^2}{E-\varepsilon_i}-E\right)\delta_{ij},
\end{equation}
where $V_i,\varepsilon_i$ belong to the ligand faced by hybrid $i$. Apart from the lone-pair band, which is uncoupled here, a level of the layer is an energy at which $K$ has a zero eigenvalue. We stay above all $p$ energies. There
\begin{equation}
\frac{dK_{ii}}{dE}=-1-\frac{V_i^2}{(E-\varepsilon_i)^2}<0 ,
\end{equation}
and the off-diagonal elements are constant, so every eigenvalue of $K$ falls as $E$ rises. Each can cross zero once at most. All are negative at large $E$, so the number of levels above $E$, lone pairs not counted, equals the number of positive eigenvalues of $K(E)$.

In the perfect layer, $V^2/(E_c-\varepsilon_S)=E_c-\alpha_{\min}$ by equation~\eqref{eq:pair}, and therefore
\begin{equation}
K_{\rm host}(E_c)=A-\alpha_{\min}\ge0 ,
\end{equation}
meaning that it has no negative eigenvalue. Oxygen adds to the diagonal, on its three hybrids only,
\begin{equation}
\delta=\frac{V_O^2}{E_c-\varepsilon_O}-\frac{V^2}{E_c-\varepsilon_S}.
\end{equation}
If $\delta\ge0$, $K(E_c)$ still has no negative eigenvalue. At lower $E$ its eigenvalues are larger, hence positive, and no level lies between $\varepsilon_S$ and $E_c$ apart from the lone-pair band.

If $\delta<0$, take the normalized uniform vector on all $6M$ hybrids of a supercell of $M$ cells. The host part gives zero and the oxygen part gives $3\delta/(6M)<0$. So $K(E_c)$ has a negative eigenvalue, and at least one hybrid level has dropped below $E_c$. For a finite supercell of this model, with $\varepsilon_O\le\varepsilon_S$, the condition is thus necessary and sufficient:
\begin{equation}
\frac{V_O^2}{E_c-\varepsilon_O}\ \ge\ \frac{V^2}{E_c-\varepsilon_S}.
\label{eq:crit}
\end{equation}

\noindent\textbf{Q:} You said that a hybrid level ``has dropped''. How do you know it started above?

\noindent\textbf{A:} Let $E$ approach $\varepsilon_S$ from above. The diagonal elements of $K$ for sulfur-bonded hybrids go to $+\infty$, which decouples the three at oxygen. Those have eigenvalues $\alpha+V_O^2/(\varepsilon_S-\varepsilon_O)-\varepsilon_S$. Even without the middle term the smallest is $-0.8+3=2.2$ eV. All $6M$ eigenvalues start positive, so all $6M$ hybrid-derived levels lie above $\varepsilon_S$.

Nor can a dropped level pass right through the gap. Compared with the empty vacancy, oxygen adds the term $V_O^2/(E-\varepsilon_O)\ge0$ to the diagonal of $K$, which can only raise its eigenvalues and hence the levels. No hybrid level can therefore lie below the lowest one of the vacancy, $a_1$ at $-0.812$ eV, and that is above $E_v=-0.9$ eV. With these parameters, a level that drops below $E_c$ lies in the gap.

\noindent\textbf{Q:} And the margin for oxygen?

\noindent\textbf{A:} Equality in \eqref{eq:crit} gives the critical coupling
\begin{equation}
V_{\rm crit}=3.0\sqrt{\frac{0.968+5}{0.968+3}}=3.68\ \text{eV}.
\end{equation}
In this model, with perpendicular bonds and no $s$ orbitals, our estimate of 4.86 eV could fall by 24\% before a level entered the gap; the last section shows that this margin shrinks when those simplifications are dropped. Equivalently, $V_O/V$ must exceed 1.23, which for these bond lengths and an equal prefactor means a length exponent above 1.48. The direct estimate of 1.12 to 1.19 falls slightly short and would leave an $a_1$ level less than 0.03 eV below the edge. If instead $V_O$ is fixed at 4.86 eV, still with perpendicular bonds, $\varepsilon_O$ could sink to
\begin{equation}
E_c-\frac{V_O^2(E_c-\varepsilon_S)}{V^2}
=0.968-\frac{23.6\times3.968}{9}=-9.4\ \text{eV}.
\end{equation}

The other measures of the O--S difference quoted earlier, $-1.6$ to $-5.35$ eV, stay within this limit. They move $V_{\rm crit}$ between 3.56 and 4.60 eV, so the margin of 24\% falls to 5\% at the Hartree--Fock end.

As a test of \eqref{eq:crit}, the lowest conduction level of the supercell was computed 1\% below and 1\% above $V_{\rm crit}$. It lies 0.21 meV below $E_c$ in the first case and 0.16 meV above it in the second. These shifts are tiny because the edge state is spread over 81 cells. Crossing the threshold does not create a deep level at once; the level deepens as the coupling falls further.

\noindent\textbf{Q:} Which of the levels is hardest to remove?

\noindent\textbf{A:} The symmetric one, which starts lowest. Hold $\varepsilon_O=-5$ eV and increase the coupling from zero. The empty levels, measured from $E_v$, are:
\begin{center}
\begin{tabular}{ccc}
$V_O$ (eV) & lowest (eV) & next (eV)\\
0 & 0.09 & 1.27\\
1 & 0.31 & 1.45\\
2 & 0.88 & 1.87\\
3 & 1.62 & 1.87
\end{tabular}
\end{center}
The conduction edge is at 1.87 eV. The $e$ pair has reached it by $V_O=2$ eV, while $a_1$ needs 3.68 eV. At zero coupling $a_1$ is empty because the lower oxygen $p$ orbitals have taken its two electrons. That end of the path is formal: repulsion between electrons, absent here, would resist such a transfer to an isolated atom.

The limit $m=0$ shows what \eqref{eq:crit} means. Each ligand and its three hybrids then form a separate molecule, and the conduction edge is the antibonding $a_1$ level of the sulfur molecule. The condition says that oxygen's antibonding $a_1$ level must be no lower than sulfur's.

\section{Why there is no doping}

\noindent\textbf{Q:} Oxygen is more electronegative. Does it not take electrons from the layer?

\noindent\textbf{A:} Charge in a bond and free carriers are different things. For carriers, count levels. Of the $12M$ levels from hybrids and $p$ orbitals, $6M$ lie above $\varepsilon_S$, and condition \eqref{eq:crit} keeps these at or above $E_c$. The other $6M$, with $M$ lone-pair levels, make $7M$ levels below the gap. The electrons, without ligand $s$ pairs, number $6M+4\times2M=14M$, and oxygen leaves this number unchanged. They fill the $7M$ levels exactly. For $M=81$ there are 1134 electrons and 567 filled levels.

To see valence at work, keep $V_O$ fixed and give the ligand three or five $p$ electrons, with $p$ energies of $-3$ and $-7$ eV. Counting the supercell levels below midgap leaves one electron missing in the first case and one too many in the second. With four it leaves none. One such defect per supercell is $1.4\times10^{13}$ cm$^{-2}$, so the first ligand could supply that density of holes and the second that density of electrons, if all were ionized. Oxygen supplies none. With perpendicular bonds and $V_O=4.86$ eV the ligand at $-7$ eV leaves no gap level, so whether its electron stays bound depends on Coulomb attraction, which the model omits. If \eqref{eq:crit} fails, a one-electron level holds it instead: with a coupling of 3.45 eV ($V_O/V=1.15$) that level is 0.28 eV deep.

\noindent\textbf{Q:} And the charge in the bonds?

\noindent\textbf{A:} The $p$ orbitals hold 4.33 electrons on S and 4.37 on O. The similarity can be traced. For one bond, with hybrid energy zero and $x=|\varepsilon|/V$, the bonding energy is $E=-\tfrac V2(x+\sqrt{x^2+4})$. The hybrid and $p$ amplitudes obey $Ea=-Vc$, so the $p$ weight is
\begin{equation}
\frac{E^2}{E^2+V^2}=\frac12\left(1+\frac{x}{\sqrt{x^2+4}}\right).
\end{equation}
To check this, put $x=2\sinh u$: then $E=-Ve^{u}$, and both sides equal $e^u/(2\cosh u)$. For sulfur $x=1$ and for oxygen $x=5/4.86=1.03$. Six electrons times the weight give 4.34 and 4.37. Oxygen's lower level favours charge transfer, but its stronger coupling shares the electrons more evenly. This near equality belongs to the chosen parameters (at $V_O=3.68$ eV the oxygen value is 4.68); a self-consistent calculation could shift it without creating carriers, so long as the gap stays clear.

\section{From the model to a device}

\noindent\textbf{Q:} How far can I trust these energies for my transistor?

\noindent\textbf{A:} Trust the mechanism more than the depths. The lattice constant is typical of MoS$_2$, and a gap near 1.9 eV is roughly its optical gap; the gap for separate electrons and holes is larger and depends on the surroundings. Only the size matches. The model's gap is indirect, from the lone-pair edge at the zone corner to the uniform hybrid state at the zone centre, whereas the real monolayer has a direct gap at the zone corner with a conduction edge of Mo $d$ character. The proof that \eqref{eq:crit} is necessary used the uniform edge state, so it does not carry over to the real band structure. One defect per 81 cells is a high but relevant density for imperfect layers.

I also ran a fuller model with the real bond angles, ligand $s$ orbitals (coupling 2 eV to each hybrid at sulfur, scaled with length at oxygen) and a 0.05 eV coupling between lone pairs and neighbouring hybrids. The other parameters were not readjusted. Its gap is 2.55 eV and the vacancy $e$ pair lies 1.24 eV below the conduction edge, twice the earlier depth. From the valence edge the pair is at about 1.3 eV, close to the earlier 1.27 eV, so it is mainly the conduction edge that has moved. Oxygen levels enter the gap by less than 0.1 meV. The margin, however, is smaller. Reducing both oxygen couplings by 15\%, 20\% and 24\% puts an $a_1$ level 3 meV, 35 meV and 0.14 eV below the conduction edge. The bond angles are responsible: they multiply the squared $a_1$ coupling by $1+2\cos\theta$, which is 1.28 at sulfur ($82^\circ$) and 0.74 at oxygen ($98^\circ$, with the Mo atoms unrelaxed). With the angles alone, without $s$ orbitals or lone-pair coupling, the margin is only about 1.5\%, and a 10\% reduction leaves a level 0.07 eV deep. The required exponent is then 3.4 and $\varepsilon_O$ can sink only to $-5.2$ eV; O--S differences of $-3.3$, $-3.6$ and $-5.35$ eV leave an $a_1$ level 0.04, 0.09 and 0.35 eV deep, against 2 meV at most in the fuller model. The margin is marginally negative at Mo--O lengths of 0.200 and 0.215 nm ($-0.3\%$ and $-0.06\%$, with no level deeper than 0.1 meV). It is far more sensitive to relaxation: changing the Mo--Mo distance around the oxygen by $-0.01$ or $+0.01$ nm, through the angle alone, moves the margin at 0.210 nm to $+10\%$ or $-10\%$. If both oxygen couplings are scaled by the direct estimate of 1.12 to 1.19 instead of 1.62, the fuller model keeps an $a_1$ level 0.2 to 0.4 eV deep. Whether oxygen clears the gap in these models thus depends on a coupling that was assumed.

Spin--orbit coupling on Mo, roughly 0.1 eV, is a sixth of the simple model's $e$ depth. It can split the pair but not remove it. At 300 K that depth is $23\,kT$, a Boltzmann factor of about $10^{-10}$ for release of a trapped electron, which for attempt rates of $10^{11}$ to $10^{13}$ s$^{-1}$ means release times of 0.1 s to 1 ms. These times are not a prediction: the fuller model's depth of 1.24 eV is $48\,kT$ and gives $6\times10^{9}$ to $6\times10^{7}$ s.

A real device breaks the assumption of an isolated neutral layer. The gate, substrate and adsorbates can charge the vacancies, and electron repulsion then moves their levels by an amount this model cannot give. In the simple model, oxygen at the sulfur site removes the vacancy's traps if \eqref{eq:crit} holds. For a real layer this suggests a mechanism, that the ligand must repel the symmetric dangling combination about as strongly as sulfur does. What the $e$ pair needs depends on the model: it comes within 10 meV of the edge at 0.29 of sulfur's repulsion in the simple model, 0.62 with the angles alone and 0.94 in the fuller model. It is not a quantitative test, and it does not establish that real oxygen meets the condition; that needs a calculation or measurement on the relaxed defect. Oxygen does not cancel carriers that come from elsewhere. The numerical output below lists the inputs and computed levels.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Inputs: t = 0.4 eV, m = 0.1 eV, V = 3.0 eV
p energies: e_S = -3.0 eV, e_O = -5.0 eV (Mo hybrid = 0)
Lone-pair energy -1.2 eV, hopping 0.1 eV
Lattice constant 0.316 nm, Mo-S 0.241 nm, Mo-O 0.21 nm
Length exponent 3.5, coupling ratio V_O/V = 1.619
Mo-O coupling V_O = 4.858 eV
PBE atom O: 2p -8.91 eV, 2s -23.78 eV
PBE atom S: 3p -6.95 eV, 3s -17.07 eV
PBE O 2p minus S 3p = -1.96 eV
Supercell 9 x 9: 81 cells, 1134 electrons
Filled levels: host 567, vacancy 565
Host edges: E_v = -0.900 eV, E_c = 0.968 eV
Host gap = 1.868 eV
Vacancy levels, Mo hybrid = 0: a1 -0.812, e 0.372 eV
Leading formula: a1 -0.800 eV, e 0.400 eV
Vacancy a1 above E_v: 0.088 eV (filled)
Vacancy e above E_v: 1.272 eV (empty)
Vacancy e below E_c: 0.596 eV
Weight on three dangling hybrids: a1 0.992, e 0.971
Change of e level, 9x9 to 12x12: -0.000 meV
O bonding, formula: a1 -8.192, e -7.857 eV
O bonding, supercell: a1 -8.195, e -7.860 eV
O antibonding, formula: a1 2.392, e 3.257 eV
O antibonding e, supercell: 3.276 eV
Gap with O: 1.869 eV
p population: S 4.329, O 4.368 electrons
Critical Mo-O coupling = 3.679 eV, ratio to V 1.226
Level minus E_c at 0.99 critical: -0.2065 meV
Level minus E_c at 1.01 critical: 0.1568 meV
Smallest length exponent that clears the gap: 1.48
Lowest e_O that still leaves the gap clear: -9.44 eV
Mo-O coupling 0.0 eV: two lowest empty levels above E_v 0.088, 1.272 eV
Mo-O coupling 1.0 eV: two lowest empty levels above E_v 0.313, 1.446 eV
Mo-O coupling 2.0 eV: two lowest empty levels above E_v 0.882, 1.870 eV
Mo-O coupling 3.0 eV: two lowest empty levels above E_v 1.616, 1.870 eV
O with sulfur's coupling: empty level 0.252 eV below E_c
Surplus electrons, ligand with 3, 4, 5 p electrons: [-1, 0, 1]
Their site energies: -3.0, -5.0, -7.0 eV
One defect per supercell = 1.43e+13 cm^-2
Carrier density from O = 0.0 cm^-2
Bond angles at ligand: S 81.9 deg, O 97.6 deg
Fuller model inputs: s coupling 2.0 eV, lone-pair mixing 0.05 eV
Fuller model: gap 2.553 eV, vacancy e 1.238 eV below E_c
Fuller model: largest O level intrusion 0.07 meV
kT at 300 K = 0.0259 eV; e depth / kT = 23.0
Rough Mo spin-orbit 0.1 eV / e depth = 0.17
\end{verbatim}
